# Current-Independent Voltage of a Filament from a Model Free Energy: a numerical check

```python
"""
Result under test: a filament with model free energy
    F(r) = A I^2/r^2 + B r^2   (current I imposed, radius r free)
settles at a radius where its ohmic voltage is independent of I:
    V0 = h sqrt(rho mu / tau),  tau = c h^2/(12 kappa) + c h Rb/2.
h: layer thickness; rho: filament resistivity; mu: phase cost per volume;
c: heat capacity per volume; kappa: thermal conductivity;
Rb: thermal resistance of each electrode interface (area times K/W);
tau: heat stored in the layer per watt of Joule power.
The stored heat is found independently from a mesh solution of the
axisymmetric heat equation. SI units inside, engineering units in print.
"""
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.constants import e, k, h as planck, epsilon_0, pi
from scipy.integrate import dblquad
from scipy.interpolate import CubicSpline
from scipy.sparse.linalg import spsolve

# Round model parameters
thickness = 10e-9
rho = 2e-5
mu = 20 * e / 1e-27
heat_cap = 2.7e6
kappa = 1.0
r_boundary = 3e-9
t_ambient = 300.0
currents = np.array([50, 100, 200, 400]) * 1e-6
# Parameters used only to size neglected effects
gamma = 0.5
temp_coeff = 1e-4
rho_electrode = 1e-6
kappa_electrode = 20.0
eps_rel = 20.0


def chain(conductances):
    """Conductance matrix of a chain of cells with insulated ends."""
    g = np.asarray(conductances)
    main = np.r_[g, 0.0] + np.r_[0.0, g]
    return sparse.diags([main, -g, -g], [0, 1, -1])


def heat_field(radius, kappa_fil=kappa, refine=1,
               thick=thickness, r_b=r_boundary):
    """Temperature rise per watt, by finite volumes on half the layer."""
    n_in, n_out, nz = 14 * refine, 44 * refine, 20 * refine
    s = np.linspace(0, 1, n_out + 1)[1:]
    outer_edges = radius + 7 * thickness * np.expm1(4 * s) / np.expm1(4)
    edges = np.r_[np.linspace(0, radius, n_in + 1), outer_edges]
    area = pi * np.diff(edges**2)
    width = np.diff(edges)
    inside = np.arange(len(area)) < n_in
    kap = np.where(inside, kappa_fil, kappa)
    half = width / (2 * kap)
    face = 2 * pi * edges[1:-1] / (half[:-1] + half[1:])
    dz = thick / (2 * nz)
    first = sparse.diags([np.r_[1.0, np.zeros(nz - 1)]], [0])
    to_sink = area / (dz / (2 * kap) + r_b)
    matrix = (sparse.kron(chain(face), dz * sparse.identity(nz))
              + sparse.kron(sparse.diags([kap * area / dz], [0]),
                            chain(np.ones(nz - 1)))
              + sparse.kron(sparse.diags([to_sink], [0]), first))
    share = np.where(inside, area / (pi * radius**2), 0.0)
    source = np.outer(share, np.full(nz, dz / thick)).ravel()
    rise = spsolve(matrix.tocsc(), source).reshape(len(area), nz)
    volume = 2 * np.outer(area, np.full(nz, dz))
    mean = (rise * volume)[:n_in].sum() / volume[:n_in].sum()
    return {"rise": rise, "volume": volume, "mean": mean,
            "peak": rise.max(),
            "tau": heat_cap * (rise * volume).sum()}


def joule(current, radius):
    return current**2 * rho * thickness / (pi * radius**2)


# Symbolic minimization of the two-term free energy
A, B, I, r, q = sp.symbols("A B I r q", positive=True)
F = A * I**2 / r**2 + B * r**2
solutions = sp.solve(sp.diff(F, r), r)
assert len(solutions) == 1
r_min = solutions[0]
assert sp.simplify(sp.diff(F, r, 2).subs(r, r_min) - 8 * B) == 0
assert sp.simplify(sp.diff(I * q / r_min**2, I)) == 0

# Stored heat per watt: formula against mesh solution, several radii
tau_bulk = heat_cap * thickness**2 / (12 * kappa)
tau_interface = heat_cap * thickness * r_boundary / 2
tau = tau_bulk + tau_interface
test_radii = np.array([2e-9, 5e-9, 15e-9])
tau_mesh = np.array([heat_field(x)["tau"] for x in test_radii])
# The axial mesh error, relative to the layer part of tau, is about
# 2/(number of layers)^2 = 0.00125
assert np.allclose(tau_mesh, tau, rtol=2e-3)
thin = heat_field(3e-9, thick=5e-9, r_b=0.0)["tau"]
assert abs(thin / (heat_cap * 25e-18 / (12 * kappa)) - 1) < 2e-3

v0 = thickness * np.sqrt(rho * mu / tau)
j0 = np.sqrt(mu / (rho * tau))
r0 = np.sqrt(currents / (pi * j0))
radii = np.geomspace(0.48 * r0[0], 4.3 * r0[-1], 75)
uniform = [heat_field(x) for x in radii]


def settle(current, fields, cost=mu, surface=0.0, alpha=0.0, work=False):
    """Minimize the free energy numerically; return radius and voltage."""
    guess = np.sqrt(current / (pi * j0))
    logs, energies, factors = [], [], []
    for x, f in zip(radii, fields):
        if not 0.5 * guess < x < 4.2 * guess:
            continue
        p_cold = joule(current, x)
        feedback = 1 - alpha * f["mean"] * p_cold
        assert feedback > 0
        theta = p_cold / feedback * f["rise"]
        density = theta
        if work:
            density = theta - t_ambient * np.log1p(theta / t_ambient)
        total = heat_cap * (density * f["volume"]).sum()
        total += pi * x**2 * thickness * cost
        total += 2 * pi * x * thickness * surface
        logs.append(np.log(x))
        energies.append(total / 1e-15)
        factors.append(1 / feedback)
    curve = CubicSpline(logs, energies)
    roots = curve.derivative().roots(extrapolate=False)
    assert len(roots) == 1 and curve(roots[0], 2) > 0
    best = np.exp(roots[0])
    factor = float(CubicSpline(logs, factors)(roots[0]))
    return best, current * rho * factor * thickness / (pi * best**2)


# Main result: numerical minimum against the closed formula
base = np.array([settle(i, uniform) for i in currents])
assert np.allclose(base[:, 1], v0, rtol=1.5e-3)
assert np.ptp(base[:, 1]) / v0 < 1e-4
assert np.allclose(base[:, 0], r0, rtol=1.5e-3)
states = [heat_field(x) for x in base[:, 0]]
powers = joule(currents, base[:, 0])
stored = np.array([s["tau"] for s in states]) * powers
phase = pi * base[:, 0]**2 * thickness * mu
assert np.allclose(stored, phase, rtol=1e-3)

# At fixed voltage the free energy only rises with radius
fixed_v = [f["tau"] * v0**2 * pi * x**2 / (rho * thickness)
           + pi * x**2 * thickness * mu for x, f in zip(radii, uniform)]
assert np.all(np.diff(fixed_v) > 0)

# Surface energy: correction formula, and surface-only scaling
ends = currents[[0, -1]]
surf = np.array([settle(i, uniform, surface=gamma) for i in ends])
surf_formula = v0 * np.sqrt(1 + gamma / (surf[:, 0] * mu))
assert np.allclose(surf[:, 1], surf_formula, rtol=2e-3)
only = [settle(i, uniform, cost=0.0, surface=gamma)[1]
        for i in currents[:2]]
exponent = np.log(only[1] / only[0]) / np.log(2)
assert abs(exponent + 1 / 3) < 1e-3

# Electronic heat conduction makes tau depend on radius
t_filament = t_ambient + powers[1] * states[1]["mean"]
kappa_el = pi**2 / 3 * (k / e)**2 * t_filament / rho
unequal = [heat_field(x, kappa + kappa_el) for x in radii]
tau_narrow, tau_wide = unequal[0]["tau"], unequal[-1]["tau"]
assert abs(tau_wide / tau_narrow - 1) > 0.02
wf = np.array([settle(i, unequal) for i in ends])
warm = np.array([settle(i, uniform, alpha=temp_coeff) for i in ends])
avail = np.array([settle(i, uniform, work=True) for i in ends])

# Uniform injection into a half-space: mean inverse distance in a disc
inverse_distance = dblquad(
    lambda phi, s: 2 * s / pi * (-s * np.cos(phi)
                                 + np.sqrt(1 - (s * np.sin(phi))**2)),
    0, 1, 0, 2 * pi, epsabs=1e-6, epsrel=1e-6)[0]
spread = 8 / (3 * pi**2)
assert abs(inverse_distance / (2 * pi) - spread) < 1e-5
r_ends = base[[0, -1], 0]
v_spread = 2 * ends * spread * rho_electrode / r_ends
t_electrode = powers[[0, -1]] / 2 * spread / (kappa_electrode * r_ends)
field_ratio = epsilon_0 * eps_rel * (v0 / thickness)**2 / (2 * mu)
g_quantum = 2 * e**2 / planck

fine = heat_field(base[1, 0], refine=2)
peak_shift = powers[1] * (fine["peak"] - states[1]["peak"])
assert abs(peak_shift) < 0.01 * powers[1] * states[1]["peak"]

print(f"layer thickness: {thickness*1e9:.1f} nm")
print(f"filament resistivity: {rho*1e8:.0f} uohm cm")
print(f"phase cost: {mu*1e-27/e:.1f} eV/nm3")
print(f"heat capacity: {heat_cap/1e6:.2f} J/(cm3 K)")
print(f"thermal conductivity: {kappa:.2f} W/(m K)")
print(f"interface thermal resistance: {r_boundary*1e9:.1f} m2 K/GW")
print(f"ambient temperature: {t_ambient:.0f} K")
print(f"tau, layer part: {tau_bulk*1e12:.2f} ps")
print(f"tau, interface part: {tau_interface*1e12:.2f} ps")
print(f"tau, total from formula: {tau*1e12:.2f} ps")
for x, t in zip(test_radii, tau_mesh):
    print(f"tau from mesh, radius {x*1e9:.0f} nm: {t*1e12:.2f} ps")
print(f"filament voltage V0, formula: {v0*1e3:.2f} mV")
print(f"current density, formula: {j0/1e10:.1f} MA/cm2")
print("I (uA), r (nm), V (mV), R (ohm), P (uW), G/G0, from minimum:")
for i, (x, v), p in zip(currents, base, powers):
    print(f"  {i*1e6:.0f}, {x*1e9:.3f}, {v*1e3:.2f}, {v/i:.0f}, "
          f"{p*1e6:.2f}, {i/v/g_quantum:.2f}")
print("I (uA), mean and peak filament temperature rise (K):")
for i, p, s in zip(currents, powers, states):
    print(f"  {i*1e6:.0f}, {p*s['mean']:.0f}, {p*s['peak']:.0f}")
print(f"stored heat at 100 uA: {stored[1]*1e15:.3f} fJ")
print(f"phase cost at 100 uA: {phase[1]*1e15:.3f} fJ")
print(f"peak rise shift, mesh doubled, 100 uA: {peak_shift:.2f} K")
print("Neglected effects, voltage at 50 and 400 uA:")
print(f"surface energy assumed: {gamma:.2f} J/m2")
print(f"  with surface energy: {surf[0,1]*1e3:.1f}, {surf[1,1]*1e3:.1f} mV")
print(f"  surface-only exponent of V in I: {exponent:.4f}")
print(f"electronic thermal conductivity: {kappa_el:.2f} W/(m K)")
print(f"  at filament temperature: {t_filament:.0f} K")
print(f"  tau at radius {radii[0]*1e9:.2f} nm: {tau_narrow*1e12:.2f} ps")
print(f"  tau at radius {radii[-1]*1e9:.2f} nm: {tau_wide*1e12:.2f} ps")
print(f"  with it: {wf[0,1]*1e3:.1f}, {wf[1,1]*1e3:.1f} mV")
print(f"resistivity temperature coefficient: {temp_coeff:.1e} 1/K")
print(f"  with it: {warm[0,1]*1e3:.1f}, {warm[1,1]*1e3:.1f} mV")
print(f"available work for heat: {avail[0,1]*1e3:.1f}, "
      f"{avail[1,1]*1e3:.1f} mV")
print(f"electrode resistivity: {rho_electrode*1e8:.0f} uohm cm")
print(f"  added voltage: {v_spread[0]*1e3:.1f}, {v_spread[1]*1e3:.1f} mV")
print(f"electrode conductivity: {kappa_electrode:.0f} W/(m K)")
print(f"  electrode rise, at most: {t_electrode[0]:.0f}, {t_electrode[1]:.0f} K")
print(f"relative permittivity assumed: {eps_rel:.0f}")
print(f"  field energy density / phase cost per volume: {field_ratio:.1e}")
print("every check passed")
```

Running it gives:

```
layer thickness: 10.0 nm
filament resistivity: 2000 uohm cm
phase cost: 20.0 eV/nm3
heat capacity: 2.70 J/(cm3 K)
thermal conductivity: 1.00 W/(m K)
interface thermal resistance: 3.0 m2 K/GW
ambient temperature: 300 K
tau, layer part: 22.50 ps
tau, interface part: 40.50 ps
tau, total from formula: 63.00 ps
tau from mesh, radius 2 nm: 63.03 ps
tau from mesh, radius 5 nm: 63.03 ps
tau from mesh, radius 15 nm: 63.03 ps
filament voltage V0, formula: 318.94 mV
current density, formula: 159.5 MA/cm2
I (uA), r (nm), V (mV), R (ohm), P (uW), G/G0, from minimum:
  50, 3.159, 318.87, 6377, 15.94, 2.02
  100, 4.468, 318.87, 3189, 31.89, 4.05
  200, 6.319, 318.87, 1594, 63.77, 8.09
  400, 8.936, 318.87, 797, 127.55, 16.19
I (uA), mean and peak filament temperature rise (K):
  50, 238, 325
  100, 348, 494
  200, 480, 707
  400, 623, 941
stored heat at 100 uA: 2.010 fJ
phase cost at 100 uA: 2.010 fJ
peak rise shift, mesh doubled, 100 uA: -0.03 K
Neglected effects, voltage at 50 and 400 uA:
surface energy assumed: 0.50 J/m2
  with surface energy: 326.7, 321.7 mV
  surface-only exponent of V in I: -0.3333
electronic thermal conductivity: 0.79 W/(m K)
  at filament temperature: 648 K
  tau at radius 1.52 nm: 62.22 ps
  tau at radius 38.42 nm: 54.32 ps
  with it: 321.2, 328.3 mV
resistivity temperature coefficient: 1.0e-04 1/K
  with it: 317.4, 313.1 mV
available work for heat: 560.7, 402.2 mV
electrode resistivity: 100 uohm cm
  added voltage: 8.6, 24.2 mV
electrode conductivity: 20 W/(m K)
  electrode rise, at most: 34, 96 K
relative permittivity assumed: 20
  field energy density / phase cost per volume: 2.8e-05
every check passed
```
